# Lateral thermal healing length of a silicon film on oxide: a numerical check

```python
"""Thermal healing length of a thin silicon film on oxide.

Result under test: L_H = sqrt(k_s * t_s * t_ox / k_ox), the distance over which
the film's excess temperature falls by a factor e beside a heated line.
k_s, t_s   : conductivity and thickness of the silicon film
k_ox, t_ox : conductivity and thickness of the oxide below it
The oxide's lower face is isothermal and the film's top is adiabatic.
The reference is a finite-volume solution of the layered heat equation, with
temperature free to vary across both layers and heat free to flow sideways.
SI units are used internally.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq

UM = 1e-6


def healing_length(k_s, t_s, k_ox, t_ox):
    return np.sqrt(k_s * t_s * t_ox / k_ox)


def lateral_modes(layers, top_loss=0.0):
    """Modes Y(y)exp(-q|x|); layers from the bottom: (thickness, k, cells)."""
    size = np.concatenate([np.full(n, t / n) for t, k, n in layers])
    cond = np.concatenate([np.full(n, k) for t, k, n in layers])
    half = size / (2 * cond)
    link = 1 / (half[:-1] + half[1:])
    bottom = 1 / half[0]
    diagonal = np.zeros(len(size))
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += bottom
    if top_loss > 0:
        diagonal[-1] += 1 / (1 / top_loss + half[-1])
    vertical = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    q_squared, shapes = eigh(vertical, np.diag(cond * size))
    return np.sqrt(q_squared), shapes, bottom


N_OX, N_FILM = 200, 20


def two_layer(k_s, t_s, k_ox, t_ox, top_loss=0.0):
    return lateral_modes([(t_ox, k_ox, N_OX), (t_s, k_s, N_FILM)], top_loss)


def line_source(modes):
    """Unit line power spread evenly over the film depth at x = 0."""
    q, shapes, bottom = modes
    source = np.zeros(len(q))
    source[N_OX:] = 1 / N_FILM
    overlap = shapes.T @ source
    amplitude = overlap / (2 * q)

    def film_mean(x):
        return np.sum(amplitude * overlap * np.exp(-q * abs(x)))

    def heat_within(x):
        flux = bottom * shapes[0] * amplitude
        return np.sum(2 * flux * (1 - np.exp(-q * x)) / q)

    return film_mean, heat_within


# Rough typical values for a silicon-on-insulator photonic chip near 300 K
k_s, t_s = 90.0, 0.22 * UM
k_ox, t_ox = 1.4, 2.0 * UM
line_power = 100.0            # W/m, equal to 0.1 mW/um
temperature = 300.0

L_H = healing_length(k_s, t_s, k_ox, t_ox)
peak_per_power = 1 / (2 * np.sqrt(k_s * t_s * k_ox / t_ox))
peak = line_power * peak_per_power

# Layered heat equation against the simple formulas, example parameters
modes = two_layer(k_s, t_s, k_ox, t_ox)
L_layered = 1 / modes[0][0]
film_mean, heat_within = line_source(modes)
peak_layered = line_power * film_mean(0)
fraction_simple = 1 - np.exp(-1)
fraction_layered = heat_within(L_H)
assert abs(L_layered / L_H - 1) < 0.03
assert abs(peak_layered / peak - 1) < 0.03
assert abs(fraction_layered - fraction_simple) < 0.03

# A film 100 times more conductive must approach the simple formulas closely
k_high = 100 * k_s
L_high = healing_length(k_high, t_s, k_ox, t_ox)
modes_high = two_layer(k_high, t_s, k_ox, t_ox)
mean_high, within_high = line_source(modes_high)
peak_high = 1 / (2 * np.sqrt(k_high * t_s * k_ox / t_ox))
error_high = 1 / modes_high[0][0] / L_high - 1
assert abs(error_high) < 5e-4
assert abs(mean_high(0) / peak_high - 1) < 5e-4
assert abs(within_high(L_high) - fraction_simple) < 1e-3

# Transcendental equation for the slowest decay, and its expansion
def matching(q):
    return k_s * np.tan(q * t_s) * np.tan(q * t_ox) - k_ox


q_root = brentq(matching, 1e-3 / t_ox, 1.5 / t_ox, xtol=1e-6)
L_expanded = np.sqrt(L_H**2 + (t_s**2 + t_ox**2) / 3)
assert abs(q_root * L_layered - 1) < 1e-4
assert abs(L_expanded / L_layered - 1) < 1e-3

# Other stacks: the error must stay near its predicted size
for ks, ts, kox, tox in [(50, 0.1 * UM, 1.4, 1 * UM),
                         (120, 0.5 * UM, 1.4, 3 * UM),
                         (60, 0.3 * UM, 1.0, 0.5 * UM)]:
    simple = healing_length(ks, ts, kox, tox)
    layered = 1 / two_layer(ks, ts, kox, tox)[0][0]
    predicted = (ts**2 + tox**2) / (6 * simple**2)
    assert 0.8 * predicted < layered / simple - 1 < 1.1 * predicted

# Equal conductivities: the simple formula must fail
L_equal = 1 / two_layer(k_ox, t_s, k_ox, t_ox)[0][0]
L_equal_simple = healing_length(k_ox, t_s, k_ox, t_ox)
assert abs(L_equal / (2 * (t_s + t_ox) / np.pi) - 1) < 1e-4
assert L_equal / L_equal_simple > 1.5

# A strong top loss equal to the oxide conductance
h_oxide = k_ox / t_ox
L_lossy = 1 / two_layer(k_high, t_s, k_ox, t_ox, h_oxide)[0][0]
assert abs(L_lossy / np.sqrt(k_high * t_s / (2 * h_oxide)) - 1) < 1e-3

# Fourier solution with a substrate of finite conductivity and cold back face;
# sideways heat flow in the oxide is neglected here
k_sub, t_sub = 140.0, 500 * UM
wave = np.exp(np.linspace(np.log(1.0), np.log(1e11), 200001))


def fourier_rise(x, substrate_k, above_substrate=False):
    r_ox = t_ox / k_ox
    r_sub = np.tanh(wave * t_sub) / (substrate_k * wave)
    spectrum = 1 / (k_s * t_s * wave**2 + 1 / (r_ox + r_sub))
    if above_substrate:
        spectrum = spectrum * r_ox / (r_ox + r_sub)
    integrand = wave * np.cos(wave * x) * spectrum
    return line_power * trapezoid(integrand, np.log(wave)) / np.pi


for x in (0.0, L_H, 2 * L_H):
    assert abs(fourier_rise(x, np.inf) - peak * np.exp(-x / L_H)) < 1e-3 * peak


def e_distance(above_substrate):
    start = fourier_rise(0, k_sub, above_substrate)
    return brentq(lambda x: fourier_rise(x, k_sub, above_substrate) / start
                  - np.exp(-1), 0.2 * L_H, 4 * L_H, xtol=1e-10)


peak_substrate = fourier_rise(0, k_sub)
distance_total = e_distance(False)
distance_local = e_distance(True)
assert abs(distance_local / L_H - 1) < 0.03
assert distance_total > distance_local

# Sizes of the other neglected effects, from rough inputs
h_air = 10.0  # large surface; still air over a zone L_H wide takes about 4900
h_rad = 4 * Stefan_Boltzmann * temperature**3
h_top = h_air + h_rad
change_top = np.sqrt(h_oxide / (h_oxide + h_top)) - 1
r_interface = 1e-8
change_interface = np.sqrt(1 + 2 * r_interface * h_oxide) - 1
exponent = 1.3
k_hot = k_s * ((temperature + peak) / temperature) ** (-exponent)
change_hot = np.sqrt(k_hot / k_s) - 1
width = 0.5 * UM
mean_width = 2 * quad(lambda x: np.exp(-x / L_H), 0, width / 2)[0] / width
free_path = 0.3 * UM
t_clad = 2.0 * UM
clad_modes = lateral_modes([(t_ox, k_ox, N_OX), (t_s, k_s, N_FILM),
                            (t_clad, k_ox, N_OX)])
L_clad = 1 / clad_modes[0][0]

print("INPUTS (rough typical values)")
print(f"film conductivity k_s = {k_s:.0f} W/(m K)")
print(f"film thickness t_s = {t_s/UM:.2f} um")
print(f"oxide conductivity k_ox = {k_ox:.1f} W/(m K)")
print(f"oxide thickness t_ox = {t_ox/UM:.1f} um")
print(f"line power = {line_power*1e-3:.2f} mW/um")
print(f"substrate temperature = {temperature:.0f} K")
print("SIMPLE MODEL")
print(f"film sheet conductance k_s t_s = {k_s*t_s*1e6:.2f} uW/K")
print(f"oxide conductance k_ox/t_ox = {h_oxide:.3e} W/(m^2 K)")
print(f"L_H squared = {(L_H/UM)**2:.3f} um^2")
print(f"healing length L_H = {L_H/UM:.3f} um")
print(f"peak rise = {peak:.2f} K")
for x in (5 * UM, 10 * UM, 20 * UM):
    print(f"rise at {x/UM:.0f} um: simple {peak*np.exp(-x/L_H):.3f} K, "
          f"layered {line_power*film_mean(x):.3f} K")
print(f"heat entering substrate within L_H = {100*fraction_simple:.1f} %")
print("VALIDITY")
print(f"k_ox t_s/(k_s t_ox) = {k_ox*t_s/(k_s*t_ox):.5f}")
print(f"k_ox t_ox/(k_s t_s) = {k_ox*t_ox/(k_s*t_s):.4f}")
print(f"layered decay length = {L_layered/UM:.3f} um")
print(f"root of matching equation, 1/q = {1/q_root/UM:.3f} um")
print(f"expanded decay length = {L_expanded/UM:.3f} um")
print(f"layered length relative to L_H = {100*(L_layered/L_H-1):+.2f} %")
print(f"layered peak rise = {peak_layered:.2f} K")
print(f"layered heat fraction within L_H = {100*fraction_layered:.1f} %")
print(f"length error, film 100x more conductive = {100*error_high:+.4f} %")
print(f"equal conductivities: layered {L_equal/UM:.3f} um, "
      f"simple {L_equal_simple/UM:.3f} um")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"large-surface air loss {h_air:.0f} (far higher over a um-wide warm zone), black radiation {h_rad:.1f} W/(m^2 K)")
print(f"change of L_H by top loss at large-surface values = {100*change_top:+.5f} %")
print(f"resistance per interface = {r_interface:.0e} m^2 K/W")
print(f"change of L_H by two interfaces = {100*change_interface:+.2f} %")
print(f"substrate: {k_sub:.0f} W/(m K), {t_sub/UM:.0f} um thick; no sideways flow in oxide")
print(f"peak rise with this substrate = {peak_substrate:.2f} K")
print(f"1/e distance of total rise = {distance_total/UM:.2f} um")
print(f"1/e distance above local substrate = {distance_local/UM:.2f} um")
print(f"silicon conductivity falls as T^-{exponent:.1f}")
print(f"film conductivity at peak = {k_hot:.1f} W/(m K)")
print(f"change of local L_H at peak = {100*change_hot:+.2f} %")
print(f"source width = {width/UM:.1f} um")
print(f"peak change, mean over its width = {100*(mean_width-1):+.2f} %")
print(f"long phonon free path = {free_path/UM:.1f} um")
print(f"free path / L_H = {free_path/L_H:.3f}")
print(f"oxide cladding thickness = {t_clad/UM:.1f} um")
print(f"slowest-mode decay length with cladding = {L_clad/UM:.3f} um")
print(f"cladded slowest-mode length relative to L_H = {100*(L_clad/L_H-1):+.1f} %")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values)
film conductivity k_s = 90 W/(m K)
film thickness t_s = 0.22 um
oxide conductivity k_ox = 1.4 W/(m K)
oxide thickness t_ox = 2.0 um
line power = 0.10 mW/um
substrate temperature = 300 K
SIMPLE MODEL
film sheet conductance k_s t_s = 19.80 uW/K
oxide conductance k_ox/t_ox = 7.000e+05 W/(m^2 K)
L_H squared = 28.286 um^2
healing length L_H = 5.318 um
peak rise = 13.43 K
rise at 5 um: simple 5.246 K, layered 5.238 K
rise at 10 um: simple 2.049 K, layered 2.091 K
rise at 20 um: simple 0.313 K, layered 0.333 K
heat entering substrate within L_H = 63.2 %
VALIDITY
k_ox t_s/(k_s t_ox) = 0.00171
k_ox t_ox/(k_s t_s) = 0.1414
layered decay length = 5.445 um
root of matching equation, 1/q = 5.445 um
expanded decay length = 5.444 um
layered length relative to L_H = +2.38 %
layered peak rise = 13.17 K
layered heat fraction within L_H = 61.5 %
length error, film 100x more conductive = +0.0239 %
equal conductivities: layered 1.413 um, simple 0.663 um
NEGLECTED EFFECTS (rough inputs)
large-surface air loss 10 (far higher over a um-wide warm zone), black radiation 6.1 W/(m^2 K)
change of L_H by top loss at large-surface values = -0.00115 %
resistance per interface = 1e-08 m^2 K/W
change of L_H by two interfaces = +0.70 %
substrate: 140 W/(m K), 500 um thick; no sideways flow in oxide
peak rise with this substrate = 14.53 K
1/e distance of total rise = 6.06 um
1/e distance above local substrate = 5.32 um
silicon conductivity falls as T^-1.3
film conductivity at peak = 85.0 W/(m K)
change of local L_H at peak = -2.81 %
source width = 0.5 um
peak change, mean over its width = -2.31 %
long phonon free path = 0.3 um
free path / L_H = 0.056
oxide cladding thickness = 2.0 um
slowest-mode decay length with cladding = 5.815 um
cladded slowest-mode length relative to L_H = +9.3 %
finished without a failed check
```
